# Predicting quartz's refractive index from silica glass with Lorentz-Lorenz

## Problem

Silica glass and quartz have the same composition, SiO₂, and both are built from SiO₄ tetrahedra that share corners. They differ in how the tetrahedra are arranged and in density. This suggests describing both by one polarisability per SiO₂ unit.

At a wavelength of 589 nm, take \(n_g=1.458\) and \(\rho_g=2.20\) g/cm³ for the glass, and \(\rho_q=2.65\) g/cm³ for quartz. The molar mass of SiO₂ is \(M=60.083\) g/mol.

(a) Derive the Lorentz-Lorenz relation between refractive index, number density and polarisability. State what it assumes about the local field.

(b) Fit the polarisability of one SiO₂ unit to the glass.

(c) Keep that polarisability and predict the index of quartz. Quartz is birefringent, so the prediction refers to the average over its three principal directions.

(d) Quantify the error. For comparison, use a rough measured value \(n-1\approx0.55\) for quartz, taken as good to ±0.005. Decide whether rounding of the data could explain the discrepancy.

(e) Find what change of polarisability, or alternatively of local field, would remove the error. Can these data tell the two apart?

## Solution

### (a) The local field and the index

Let \(\mathbf E\) be the macroscopic electric field, \(\mathbf P\) the dipole moment per volume and \(N\) the number of SiO₂ units per volume. Each unit is treated as a point dipole \(\mathbf p=\alpha\mathbf E_{\rm loc}\), where \(\alpha\) is a scalar in SI units. The local field \(\mathbf E_{\rm loc}\) acts on a unit and excludes the field of that unit itself.

Draw a sphere of radius \(R\) around the unit, large compared with the spacing but small compared with the wavelength. Matter outside the sphere may be treated as a continuum. Cutting out the sphere while \(\mathbf P\) outside is held fixed and uniform nearby adds only bound charge on the wall. The external sources and the matter outside therefore produce at the centre the field \(\mathbf E\) plus the field of this wall charge.

Let \(\mathbf P\) point along \(z\). The normal pointing out of the dielectric points into the cavity, so it is \(-\hat{\mathbf r}\), and the wall charge density is \(\sigma=-P\cos\theta\). An element \(dA\) at \(R\hat{\mathbf r}\) produces at the centre the field

\[
d\mathbf E=\frac{\sigma\,dA}{4\pi\varepsilon_0R^2}(-\hat{\mathbf r}).
\]

The two minus signs cancel in the \(z\) component. With \(dA=R^2\sin\theta\,d\theta\,d\phi\),

\[
E_{\rm wall}=\frac{P}{4\pi\varepsilon_0}\,2\pi\int_0^\pi\cos^2\theta\sin\theta\,d\theta
=\frac{P}{4\pi\varepsilon_0}\,2\pi\,\frac23=\frac{P}{3\varepsilon_0}.
\]

There remain the dipoles inside the sphere. If all equal \(p\) and point along \(z\), their field along \(z\) is

\[
E_{\rm near}=\frac{p}{4\pi\varepsilon_0}\sum_j\frac{3z_j^2-r_j^2}{r_j^5}.
\]

On a simple cubic lattice the sums of \(x_j^2/r_j^5\), \(y_j^2/r_j^5\) and \(z_j^2/r_j^5\) are equal. Each is therefore one third of the sum of \(r_j^2/r_j^5\), and \(E_{\rm near}=0\). The transverse components cancel by reflection. In a disordered but isotropic solid, the average of \(\cos^2\theta\) over directions is 1/3, so the near field vanishes on average. It need not vanish at each site. The dipoles then differ, and their mean can depart from the Lorentz result. This effect is neglected here, although it need not be small.

The cancellation depends on symmetry. For a cubic lattice stretched by 10% along \(z\), direct summation over a sphere of radius \(12a\) gives \(-1.07\,p/(4\pi\varepsilon_0a^3)\), where \(a\) is the lateral spacing. The sum fluctuates by about 0.02 as the radius is varied near this value, and it tends to \(-1.08\) for large spheres. In the same units the wall field is \(4\pi/(3\times1.1)=3.8\), so the near field is not negligible. Quartz is not cubic, and for it the Lorentz field is an approximation.

A slab gives a second case in which the factor 1/3 can be seen. Polarise a cubic lattice of dipoles perpendicular to the slab's faces, with no free charge. Then \(D=\varepsilon_0E+P=0\), so \(E=-P/\varepsilon_0\), and the local field should be

\[
E_{\rm loc}=-\frac{P}{\varepsilon_0}+\frac{P}{3\varepsilon_0}=-\frac{2P}{3\varepsilon_0}.
\]

Summing the dipole fields directly over 13 layers, each a disc of radius \(300a\) completed by a continuum outside, gives \(-0.666665\,P/\varepsilon_0\) at a site in the middle layer.

With \(E_{\rm loc}=E+P/(3\varepsilon_0)\), self-consistency requires

\[
P=N\alpha\left(E+\frac{P}{3\varepsilon_0}\right).
\]

Define \(L=N\alpha/(3\varepsilon_0)\), so that \(N\alpha=3\varepsilon_0L\). Collecting the terms in \(P\),

\[
P(1-L)=3\varepsilon_0L\,E .
\]

For a transparent, nonmagnetic solid, \(n^2=1+P/(\varepsilon_0E)\). Hence

\[
n^2-1=\frac{3L}{1-L},\qquad
n^2+2=\frac{3L}{1-L}+3=\frac{3}{1-L}.
\]

Dividing the first equation by the second gives the Lorentz-Lorenz relation:

\[
\boxed{\frac{n^2-1}{n^2+2}=L=\frac{N\alpha}{3\varepsilon_0}}
\]

When \(L\ll1\), this becomes \(n-1\approx N\alpha/(2\varepsilon_0)\), and the local-field correction drops out at leading order. When \(L\to1\), the predicted index diverges, a sign that the point-dipole model with fixed \(\alpha\) has been pushed too far. The values below are near 0.3: far from the divergence, but large enough for the local field to matter.

### (b) The polarisability fitted to glass

The number density is

\[
N_g=\frac{\rho_gN_A}{M}
=\frac{2.20\times6.0221\times10^{23}}{60.083}\ {\rm cm^{-3}}
=2.2051\times10^{22}\ {\rm cm^{-3}}.
\]

The mean spacing \(N_g^{-1/3}\) is 0.357 nm, far below the wavelength, which justifies the use of static dipole fields in (a).

Since \(n_g^2=2.125764\),

\[
L_g=\frac{1.125764}{4.125764}=0.272862 .
\]

It is convenient to quote the polarisability volume \(\alpha'=\alpha/(4\pi\varepsilon_0)\). Substituting \(\alpha=3\varepsilon_0L_g/N_g\), and using \(N_g=0.022051\) Å⁻³,

\[
\alpha'=\frac{3L_g}{4\pi N_g}
=\frac{3\times0.272862}{4\pi\times0.022051}\ \text{Å}^3
=2.954\ \text{Å}^3 .
\]

In SI units this is \(\alpha=3.287\times10^{-40}\) C m²/V. It belongs to a whole SiO₂ unit; a single index cannot divide it between silicon and oxygen.

### (c) The prediction for quartz

With \(\alpha\) and \(M\) unchanged, \(L\) is proportional to density:

\[
L_q=L_g\frac{\rho_q}{\rho_g}
=0.272862\times1.20455=0.328675 .
\]

The molar mass has cancelled, so it affects the fitted \(\alpha\) but not the predicted index. To solve for \(n_q\), multiply out \(n_q^2-1=L_q(n_q^2+2)\) and collect the terms in \(n_q^2\):

\[
n_q^2(1-L_q)=1+2L_q .
\]

Therefore

\[
n_q=\sqrt{\frac{1+2L_q}{1-L_q}}
=\sqrt{\frac{1.65735}{0.671325}}
=\sqrt{2.46877}=1.5712 .
\]

The model predicts an average index of about 1.571.

### (d) The size of the error

The rough measured value is \(n_{\rm ref}=1.55\), so

\[
\Delta n=1.5712-1.5500=+0.0212 .
\]

The uncertainty of the reference allows a range from +0.016 to +0.026. The prediction is too high throughout this range.

The percentage depends on what the error is compared with:

- Relative to the index itself, it is \(0.0212/1.55=1.4\%\).
- Relative to \(n-1\), the part of the index due to matter, it is \(0.0212/0.55=3.9\%\).
- Relative to the rise from glass to quartz, it is \(0.0212/(1.550-1.458)=0.0212/0.0920=23\%\).

The last measure is the most demanding. The glass index was supplied to the model, which had to predict only the rise. It gives a rise of 0.113 where the reference gives 0.092. The reference range puts this relative error between 17% and 30%.

**Rounding of the input.** Differentiate \(L=(n^2-1)/(n^2+2)\):

\[
\frac{dL}{dn}
=\frac{2n(n^2+2)-2n(n^2-1)}{(n^2+2)^2}
=\frac{6n}{(n^2+2)^2}.
\]

At fixed \(\alpha\), \(dL=L\,d\ln\rho\). Hence

\[
S(n)\equiv\frac{dn}{d\ln\rho}
=L\,\frac{(n^2+2)^2}{6n}
=\frac{(n^2-1)(n^2+2)}{6n}.
\]

At the predicted quartz index,

\[
S_q=\frac{1.46877\times4.46877}{6\times1.5712}=0.696 .
\]

For a change of the glass index at fixed densities, \(d\ln L_q=d\ln L_g\). Since \(dn=S\,d\ln L\) in each solid,

\[
\frac{dn_q}{dn_g}=\frac{S_q}{S_g}=1.311 .
\]

Let the glass index be uncertain by 0.0005 and each density by 0.005 g/cm³, half a unit in the last digit. If all three errors act in the same direction, then to first order

\[
\delta n_q=1.311\times0.0005
+0.696\times0.005\left(\frac1{2.20}+\frac1{2.65}\right)
=0.0036 .
\]

Recalculating the prediction at all eight combinations of the extreme inputs also gives a largest shift of 0.0036. Subtracting this from the smallest discrepancy allowed by the reference leaves about 0.013. Rounding therefore does not explain the error.

**Physical effects left out.** Four can be sized with rough material data.

1. *Wavelength.* Suppose the glass index had been measured at 633 nm instead of 589 nm. An undamped electron driven at angular frequency \(\omega\) obeys \(\ddot x+\omega_0^2x=f\cos\omega t\). Its steady response has amplitude \(f/(\omega_0^2-\omega^2)\), so \(\alpha\) varies as \(1/(\omega_0^2-\omega^2)\). By the relation in (a), \(n^2-1\) then varies as \(1/(1-E^2/E_0^2)\), where \(E\) is the photon energy and the local field places \(E_0\) below \(\hbar\omega_0\). Take a rough effective resonance \(E_0=13\) eV. Moving from 589 nm (2.105 eV) to 633 nm (1.959 eV) lowers the glass index by 0.0014 and the quartz prediction by 0.0018.

2. *Lattice vibrations.* The same response applies above resonance, where it is negative. A vibration at roughly 10 µm with static strength 0.9 in \(n^2\) contributes \(0.9/[1-(10000/589)^2]\) to \(n^2\). Dividing by \(2n_g\) gives \(-0.0011\) in the glass index. The fit already absorbs this contribution for glass, so what matters for quartz is how it differs there. If it were absent in quartz, the prediction would rise by \(1.311\times0.0011=0.0014\).

3. *Birefringence.* With two ordinary directions and one extraordinary, the mean is \((2n_o+n_e)/3\). If \(n_e-n_o\approx0.009\), then \(n_o\) lies 0.003 below the mean and \(n_e\) lies 0.006 above it. A scalar \(\alpha\) with an isotropic local field cannot produce this splitting.

4. *Temperature.* With a rough volume expansion of 35 ppm/K, warming quartz by 20 K changes the index through density by \(-0.696\times35\times10^{-6}\times20=-0.0005\). The temperature dependence of \(\alpha\) is not included.

Taken at the magnitudes estimated here and all added, these amount to \(0.0018+0.0014+0.006+0.0005=0.0097\), still below 0.013. At this level of estimate, the main fault lies in the transfer itself: the same \(\alpha\) and the same Lorentz field cannot both serve glass and quartz. The near field dropped in (a) is not in this list, and it is not small. Mutually coupled point dipoles with the fitted \(\alpha\) on the silicon sites of quartz give a mean index of about 1.58, and with \(\alpha/2\) on the oxygen sites about 1.59, instead of 1.571. Random arrangements of non-overlapping dipoles at the glass density, a crude stand-in for the glass, give about 1.47 to 1.48 instead of 1.458. Departures from the Lorentz field in either solid can therefore be as large as the discrepancy itself.

### (e) Two ways to remove the error

**Change the polarisability.** Keep the Lorentz field. At the reference index,

\[
L_{\rm ref}=\frac{1.55^2-1}{1.55^2+2}
=\frac{1.4025}{4.4025}=0.3186 .
\]

The density of quartz is fixed, so \(L\) is proportional to \(\alpha\), and

\[
\frac{\alpha_q}{\alpha_g}-1
=\frac{0.3186}{0.328675}-1=-3.1\% .
\]

The reference range gives −3.8% to −2.3%; with the rounding of the inputs from (d) included, the range is −4.3% to −1.9%. The central polarisability volume for quartz is 2.86 Å³, against 2.95 Å³ in glass. A small change of \(\alpha\) thus produces a large error in the predicted rise, because the rise is a small difference between two indices.

**Change the local field.** Now let both solids have the same \(\alpha\), refitted to the glass, but write \(E_{\rm loc}=E+bP/\varepsilon_0\). The Lorentz value is \(b=1/3\), and \(b=0\) means no local-field correction. With \(x=n^2-1=P/(\varepsilon_0E)\), the equation \(P=N\alpha E_{\rm loc}\) becomes

\[
x=\frac{N\alpha}{\varepsilon_0}(1+bx),
\qquad\text{so}\qquad
\frac{N\alpha}{\varepsilon_0}=\frac{x}{1+bx}.
\]

Let \(r=\rho_q/\rho_g\). The left side is larger in quartz by the factor \(r\):

\[
\frac{x_q}{1+bx_q}=r\,\frac{x_g}{1+bx_g}.
\]

Cross-multiplication gives

\[
x_q+bx_gx_q=rx_g+rbx_gx_q .
\]

Collecting the terms in \(b\),

\[
b=\frac{x_q-rx_g}{x_gx_q(r-1)}
=\frac{1.4025-1.3560}{1.12576\times1.4025\times0.20455}
=0.14 .
\]

The reference range gives 0.10 to 0.19, and 0.07 to 0.22 when the rounding of the inputs is included; both ranges lie below 1/3.

Both adjustments reproduce the same two indices, so these data cannot tell them apart. A lower \(\alpha\) in quartz might reflect electrons held more tightly in the denser structure. A smaller \(b\) might reflect charge spread over distances comparable with the spacing, where point dipoles are a poor description. The differences between dipoles in the glass, neglected in (a), could also contribute: if they raise the glass index, the fit overestimates \(\alpha\). These explanations are conjectures, and several effects may be present.

Two simpler density rules help to place the result. With no local-field correction, \(n^2-1\) is proportional to density, and

\[
n_q=\sqrt{1+1.20455\times1.125764}=1.535 ,
\]

which is too low. The empirical Gladstone-Dale rule makes \(n-1\) proportional to density:

\[
n_q=1+1.20455\times0.458=1.552 .
\]

This lies within the reference range. Its success for one pair of solids does not establish a microscopic law. For a dilute medium, with \(n-1\ll1\), all three rules give \(dn/d\ln\rho\approx n-1\) and agree to leading order. In silica, \(n-1\) is about a half, and they separate clearly.

### Use for real silica films

The glass values used here are typical of fused silica, and thermally grown oxide on silicon has a similar index, roughly 1.46. The relation is useful for turning a measured index into a density, provided that the composition, the polarisability and the Lorentz form of the local field all stay fixed. In real silica they do not, so the result is only a rough guide. The photoelastic constants of fused silica, roughly \(p_{11}=0.12\) and \(p_{12}=0.27\), give \(dn/d\ln\rho=n^3(p_{11}+2p_{12})/6\approx0.34\) under elastic compression, against \(S_g=0.53\) from the relation. Differences of density are affected most: the example below under-reads the rise from glass to quartz by 18%. Applied to quartz with the glass value of \(\alpha\), it would read the index 1.55 as a density of \(2.20\times0.3186/0.272862=2.57\) g/cm³, about 3% below the 2.65 g/cm³ used here. Deposited films may also contain hydroxyl groups or excess silicon, which break the assumption of identical SiO₂ units. Pores can leave the units identical but spread them unevenly. The local field can then differ from the Lorentz value for the mean density. Near the quartz prediction, each 1% change in the polarisability per unit moves the index by about \(0.696\times0.01=0.007\); at a film index of 1.46, where \(S=0.53\), the shift is about 0.005. An index alone cannot separate such a change from a 1% change in density.
